# Depth-periodic composition in alloys grown off-centre on a rotating wafer: a numerical check

```python
"""
Result under test: on a rotating wafer fed by fixed cells A and B, the alloy
composition at a point off the rotation axis is periodic in depth, with
    period = (local growth rate averaged over one turn) / (turns per second).
Symbols: radius = distance of the point from the axis (mm); distance, tilt and
azimuth place a cell relative to the wafer centre; x0 = fraction of A at the
centre; rates are thickness rates (nm/s); layer = thickness of one layer (nm).
Lengths in the chamber are in mm, lengths in the film in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import expm
from scipy.ndimage import gaussian_filter1d

TWO_PI = 2 * np.pi


def make_cell(distance, tilt_deg, azimuth_deg, centre_rate, lobe=1, aim=(0, 0, 0)):
    a, p = np.radians([tilt_deg, azimuth_deg])
    position = distance * np.array([np.sin(a) * np.cos(p),
                                    np.sin(a) * np.sin(p), np.cos(a)])
    return position, np.array(aim, float), lobe, centre_rate


def cell_rate(cell, points):
    """Thickness rate at points of the wafer plane, from vector geometry."""
    position, aim, lobe, centre_rate = cell
    axis = (aim - position) / np.linalg.norm(aim - position)

    def geometry(p):
        ray = position - p
        length = np.linalg.norm(ray, axis=-1)
        return (-(ray @ axis) / length)**lobe * ray[..., 2] / length**3
    return centre_rate * geometry(points) / geometry(np.zeros(3))


def rates_at(cells, radius, angle):
    angle = np.asarray(angle, float)
    points = np.stack([radius * np.cos(angle), radius * np.sin(angle),
                       0 * angle], axis=-1)
    return [sum(cell_rate(c, points) for c in group) for group in cells]


def mean_rate(cells, radius, volumes=(1.0, 1.0)):
    """Growth rate averaged around the circle on a wafer at rest."""
    def total(angle):
        ra, rb = rates_at(cells, radius, angle)
        return float(volumes[0] * ra + volumes[1] * rb)
    return quad(total, 0, TWO_PI, epsabs=1e-13, epsrel=1e-11)[0] / TWO_PI


def grow(cells, radius, freq, turns, steps=4000, volumes=(1.0, 1.0)):
    """Follow one point in time; return depth, composition, thickness of A, rate."""
    time = np.arange(turns * steps + 1) / (steps * freq)
    ra, rb = rates_at(cells, radius, TWO_PI * freq * time)
    rate = volumes[0] * ra + volumes[1] * rb
    depth = cumulative_trapezoid(rate, time, initial=0)
    amount_a = cumulative_trapezoid(volumes[0] * ra, time, initial=0)
    return depth, ra / (ra + rb), amount_a, rate


def crossing_period(depth, x):
    """Mean spacing in depth of the upward crossings of the mid composition."""
    level = 0.5 * (x.max() + x.min())
    i = np.where((x[:-1] < level) & (x[1:] >= level))[0]
    z = depth[i] + (level - x[i]) / (x[i + 1] - x[i]) * (depth[i + 1] - depth[i])
    return np.mean(np.diff(z))


def depth_amplitude(cells, radius, freq):
    """Amplitude of the fundamental of the composition as a function of depth."""
    depth, x, _, rate = grow(cells, radius, freq, 1)
    wave = np.exp(-1j * TWO_PI * depth[:-1] / depth[-1])
    return 2 * abs(np.mean(x[:-1] * wave * rate[:-1])) / np.mean(rate[:-1])


def layer_compositions(cells, radius, freq, turns, layer):
    depth, _, amount_a, _ = grow(cells, radius, freq, turns, steps=2000)
    edges = layer * np.arange(int(depth[-1] / layer))
    return np.diff(np.interp(edges, depth, amount_a)) / layer


def sequence_amplitude(sequence, phase):
    """Least-squares amplitude of a wave with the given phase per layer."""
    n = np.arange(len(sequence))
    columns = [np.ones(len(n))]
    for k in (1, 2, 3):
        columns += [np.cos(k * phase * n), np.sin(k * phase * n)]
    fit = np.linalg.lstsq(np.array(columns).T, sequence, rcond=None)[0]
    return np.hypot(fit[1], fit[2])


# ---- parameters of the example (round, in the regime of III-V beam epitaxy) ----
distance, tilt, azimuth_a, azimuth_b = 300.0, 35.0, 0.0, 120.0
radius, x0, layer, rpm = 20.0, 0.30, 0.28, 10.0
centre_rate = 1000.0 / 3600.0
freq = rpm / 60
eps, s = radius / distance, np.sin(np.radians(tilt))
cells = ([make_cell(distance, tilt, azimuth_a, x0 * centre_rate)],
         [make_cell(distance, tilt, azimuth_b, (1 - x0) * centre_rate)])


def relative_flux(e, psi, lobe=1):
    u = e * s * np.cos(psi)
    return (1 - u)**lobe / (1 + e**2 - 2 * u)**((lobe + 3) / 2)


# ---- closed flux formula against vector geometry, and its first-order factor ----
psi = np.linspace(0, TWO_PI, 400, endpoint=False)
first_order = {}
for lobe in (1, 3):
    probe = make_cell(distance, tilt, 0, 1.0, lobe)
    direct = rates_at(([probe], [probe]), radius, psi)[0]
    assert np.allclose(direct, relative_flux(eps, psi, lobe), rtol=1e-12)
    tiny = rates_at(([probe], [probe]), 1e-3 * distance, psi)[0]
    first_order[lobe] = 2 * np.mean(tiny * np.cos(psi)) / (1e-3 * s)
    assert abs(first_order[lobe] - 3) < 1e-3

# ---- flux formula against atoms of a Maxwell gas traced to the wafer plane ----
rng = np.random.default_rng(7)
count = 3_000_000
side = rng.standard_normal((2, count))
forward = np.sqrt(-2 * np.log(1 - rng.random(count)))
inverse_speed = np.mean(1 / np.sqrt(side[0]**2 + side[1]**2 + forward**2))
inverse_speed_formula = np.sqrt(np.pi / 8)
assert abs(inverse_speed / inverse_speed_formula - 1) < 0.005
ca = np.cos(np.radians(tilt))
vel_x = side[0] * ca - forward * s
vel_z = -side[0] * s - forward * ca
down = vel_z < 0
flight = distance * ca / -vel_z[down]
hit_x = distance * s + vel_x[down] * flight
hit_y = side[1][down] * flight
hit_r = np.hypot(hit_x, hit_y)
ring = (hit_r > 50) & (hit_r < 70)
mc_wave = 2 * np.mean(hit_x[ring] / hit_r[ring])
mc_fraction = ring.sum() / count
ring_r = 50 + 20 * (np.arange(200) + 0.5) / 200
ring_flux = relative_flux(ring_r[:, None] / distance, psi[None, :]) * ring_r[:, None]
ring_wave = 2 * np.sum(ring_flux * np.cos(psi)) / np.sum(ring_flux)
ring_fraction = ca / (np.pi * distance**2) * np.mean(ring_flux) * 20 * TWO_PI
assert abs(mc_wave - ring_wave) < 0.03          # about five standard errors
assert abs(mc_fraction / ring_fraction - 1) < 0.03
del side, forward, vel_x, vel_z, flight, hit_x, hit_y, hit_r

# ---- the period: crossings of the grown profile against mean rate / frequency ----
local_rate = mean_rate(cells, radius)
for test_rpm in (5, 10, 20):
    depth, x, _, _ = grow(cells, radius, test_rpm / 60, 6)
    found = crossing_period(depth, x)
    assert abs(found / (local_rate / (test_rpm / 60)) - 1) < 1e-6
    assert abs(found / (centre_rate / (test_rpm / 60)) - 1) > 1e-3
period = local_rate / freq
depth, x, amount_a, _ = grow(cells, radius, freq, 6)
measured_period = crossing_period(depth, x)
x_min, x_max = x.min(), x.max()
mean_x = amount_a[-1] / depth[-1]
assert abs(mean_x - x0) < 1e-9

# ---- the same law for unlike cells, poor aim, and unequal atomic volumes ----
odd_cells = ([make_cell(250, 30, 10, 0.1, 2, (15, -5, 0))],
             [make_cell(320, 40, 200, 0.2)])
volumes = (1.0, 1.15)
odd_period = mean_rate(odd_cells, 60, volumes) / freq
z_odd, x_odd, _, _ = grow(odd_cells, 60, freq, 4, volumes=volumes)
early = z_odd < 2.5 * odd_period
repeat = np.interp(z_odd[early] + odd_period, z_odd, x_odd)
assert np.max(abs(repeat - x_odd[early])) < 1e-6
assert abs(crossing_period(z_odd, x_odd) / odd_period - 1) < 1e-6

# ---- mean rate and amplitude formulas ----
rate_ratio = local_rate / centre_rate
rate_ratio_formula = 1 - 2 * eps**2 + 4 * eps**2 * s**2
assert abs(rate_ratio - rate_ratio_formula) < 1e-4


def amplitude_formula(r):
    half = np.radians(azimuth_b - azimuth_a) / 2
    return 6 * r / distance * s * x0 * (1 - x0) * abs(np.sin(half))


amplitude = depth_amplitude(cells, radius, freq)
errors = [depth_amplitude(cells, r, freq) / amplitude_formula(r) - 1
          for r in (radius, radius / 2)]
assert abs(errors[0]) < 0.02
assert 3.7 < errors[0] / errors[1] < 4.3        # the neglected part is of order r^2

# ---- cells at one place: growth rate still swings, composition hardly does ----
together = ([make_cell(distance, tilt, 0, x0 * centre_rate, 1)],
            [make_cell(distance, tilt, 0, (1 - x0) * centre_rate, 3)])
_, x_same, _, rate_same = grow(together, radius, freq, 1)
same_swing = np.ptp(x_same) / 2
same_rate_swing = np.ptp(rate_same) / 2 / np.mean(rate_same)
assert same_swing < 0.02 * amplitude and same_rate_swing > 0.1

# ---- opposite pairs of cells: the period is halved ----
pairs = ([make_cell(distance, tilt, p, x0 * centre_rate / 2) for p in (0, 180)],
         [make_cell(distance, tilt, p, (1 - x0) * centre_rate / 2) for p in (90, 270)])
z_pair, x_pair, _, _ = grow(pairs, radius, freq, 6)
pair_period = crossing_period(z_pair, x_pair)
assert abs(pair_period / (mean_rate(pairs, radius) / freq) - 0.5) < 1e-6

# ---- sampling by whole layers ----
layer_phase = TWO_PI * layer / period
layers = layer_compositions(cells, radius, freq, 80, layer)
layer_amplitude = sequence_amplitude(layers, layer_phase)
layer_factor = abs(np.sinc(layer / period))
assert abs(layer_amplitude / (amplitude * layer_factor) - 1) < 1e-3

fast_rpm = 50.0
fast_period = local_rate / (fast_rpm / 60)
cycles = layer / fast_period
alias_cycles = abs(cycles - round(cycles))
fast_layers = layer_compositions(cells, radius, fast_rpm / 60, 400, layer)
spectrum = abs(np.fft.rfft((fast_layers - fast_layers.mean())
                           * np.hanning(len(fast_layers)), 2**16))
assert abs(np.argmax(spectrum) / 2**16 - alias_cycles) < 1e-3
fast_amplitude = sequence_amplitude(fast_layers, TWO_PI * cycles)
assert abs(fast_amplitude / (amplitude * abs(np.sinc(cycles))) - 1) < 5e-3
alias_period = layer / alias_cycles

sync_freq = local_rate / layer
sync_layers = layer_compositions(cells, radius, sync_freq, 100, layer)
assert np.ptp(sync_layers) < 1e-5

# ---- effects left out: segregation, rough front, interdiffusion ----


def segregation_factor(carried, phase):
    return (1 - carried) / abs(1 - carried * np.exp(-1j * phase))


segregation = {}
for carried in (0.5, 0.8):
    surface, buried = 0.0, []
    for supplied in layers:
        surface = carried * surface + supplied
        buried.append((1 - carried) * surface)
    ratio = (sequence_amplitude(np.array(buried[120:]), layer_phase)
             / sequence_amplitude(layers[120:], layer_phase))
    segregation[carried] = segregation_factor(carried, layer_phase)
    assert abs(ratio / segregation[carried] - 1) < 1e-3

roughness = 0.2
front_factor = np.exp(-(TWO_PI / period * roughness)**2 / 2)
grid = period * np.arange(2000) / 2000
profile = np.interp(grid, depth, x)
smooth = gaussian_filter1d(profile, roughness / period * 2000, mode="wrap", truncate=6)
smooth_ratio = abs(np.fft.fft(smooth)[1]) / abs(np.fft.fft(profile)[1])
assert abs(smooth_ratio / front_factor - 1) < 1e-3


def diffusion_factor(spread, phase):
    """spread = diffusivity * time / layer**2, for hops between layers."""
    return np.exp(-2 * spread * (1 - np.cos(phase)))


size, mode = 59, 10
shift = np.roll(np.eye(size), 1, axis=0)
start = np.cos(TWO_PI * mode * np.arange(size) / size)
end = expm(0.5 * (shift + shift.T - 2 * np.eye(size))) @ start
assert abs(end[0] - diffusion_factor(0.5, TWO_PI * mode / size)) < 1e-10
diffusivity_cm2, anneal = 1e-20, 3600.0
diffusion = diffusion_factor(diffusivity_cm2 * 1e14 * anneal / layer**2, layer_phase)

# ---- effects left out: axis offset, gas scattering, time of flight ----
offset = 1.0
offset_amplitude = depth_amplitude(cells, offset, freq)
pressure_torr, gas_temperature, collision_diameter = 1e-5, 300.0, 0.5e-9
density = pressure_torr * const.torr / (const.k * gas_temperature)
free_path = 1 / (density * np.pi * collision_diameter**2)
scattered = 1 - np.exp(-distance * 1e-3 / free_path)
cell_temperature, mass_u = 1200.0, 70.0
thermal = np.sqrt(const.k * cell_temperature / (mass_u * const.atomic_mass))
flight_time = distance * 1e-3 * inverse_speed_formula / thermal
turned = 360 * freq * flight_time

print(f"cell distance {distance:.0f} mm, tilt {tilt:.0f} deg")
print(f"cell azimuths A {azimuth_a:.0f} deg, B {azimuth_b:.0f} deg")
print(f"radius of the point {radius:.0f} mm, radius/distance {eps:.4f}")
print(f"centre composition x0 {x0:.2f}, layer {layer:.2f} nm")
print(f"rotation {rpm:.0f} rpm = {freq:.4f} turns/s, one turn {1/freq:.1f} s")
print(f"growth rate at centre {centre_rate:.5f} nm/s")
print(f"mean growth rate at the point {local_rate:.5f} nm/s")
print(f"rate ratio point/centre: direct {rate_ratio:.5f}")
print(f"rate ratio point/centre: formula {rate_ratio_formula:.5f}")
print(f"first-order flux factor, lobe 1: {first_order[1]:.4f}, lobe 3: {first_order[3]:.4f}")
print(f"flux modulation of one cell, 3*eps*sin(tilt): {3*eps*s:.4f}")
print(f"traced atoms, ring 50-70 mm: modulation {mc_wave:.3f}")
print(f"flux formula, same ring: modulation {ring_wave:.3f}")
print(f"traced atoms, fraction in ring {mc_fraction:.5f}")
print(f"flux formula, fraction in ring {ring_fraction:.5f}")
print(f"PERIOD mean rate/frequency {period:.4f} nm = {10*period:.3f} angstrom")
print(f"period from crossings of grown profile {measured_period:.4f} nm")
print(f"centre rate/frequency {centre_rate/freq:.4f} nm")
print(f"period in layers {period/layer:.3f}")
print(f"composition minimum {x_min:.4f}, maximum {x_max:.4f}")
print(f"depth-averaged composition {mean_x:.6f}")
print(f"amplitude of fundamental: direct {amplitude:.5f}")
print(f"amplitude of fundamental: formula {amplitude_formula(radius):.5f}")
print(f"relative error of formula at {radius:.0f} mm: {errors[0]:.5f}")
print(f"relative error of formula at {radius/2:.0f} mm: {errors[1]:.5f}")
print(f"unlike cells, radius 60 mm: period {odd_period:.4f} nm")
print(f"cells at one place: composition half-swing {same_swing:.6f}")
print(f"cells at one place: relative rate half-swing {same_rate_swing:.4f}")
print(f"opposite pairs of cells: period {pair_period:.4f} nm")
print(f"layer averaging factor at {rpm:.0f} rpm {layer_factor:.4f}")
print(f"layer-sampled amplitude at {rpm:.0f} rpm {layer_amplitude:.5f}")
print(f"at {fast_rpm:.0f} rpm: rate/frequency {fast_period:.4f} nm")
print(f"at {fast_rpm:.0f} rpm: apparent (aliased) period {alias_period:.3f} nm")
print(f"at {fast_rpm:.0f} rpm: layer-sampled amplitude {fast_amplitude:.5f}")
print(f"one turn per layer at {60*sync_freq:.2f} rpm")
print(f"layer composition spread there {np.ptp(sync_layers):.1e}")
print(f"segregation, carried fraction 0.5: factor {segregation[0.5]:.3f}")
print(f"segregation, carried fraction 0.8: factor {segregation[0.8]:.3f}")
print(f"front roughness {roughness:.1f} nm: factor {front_factor:.3f}")
print(f"diffusivity {diffusivity_cm2:.0e} cm2/s for {anneal:.0f} s: factor {diffusion:.3f}")
print(f"axis offset {offset:.0f} mm: amplitude at wafer centre {offset_amplitude:.5f}")
print(f"gas {pressure_torr:.0e} Torr, {gas_temperature:.0f} K, "
      f"collision diameter {collision_diameter*1e9:.1f} nm")
print(f"free path {free_path:.2f} m, scattered fraction {scattered:.3f}")
print(f"cell {cell_temperature:.0f} K, atomic mass {mass_u:.0f} u")
print(f"mean flight time {flight_time*1e3:.3f} ms, wafer turns {turned:.4f} deg")
print("success")
```

Printed output:

```
cell distance 300 mm, tilt 35 deg
cell azimuths A 0 deg, B 120 deg
radius of the point 20 mm, radius/distance 0.0667
centre composition x0 0.30, layer 0.28 nm
rotation 10 rpm = 0.1667 turns/s, one turn 6.0 s
growth rate at centre 0.27778 nm/s
mean growth rate at the point 0.27693 nm/s
rate ratio point/centre: direct 0.99694
rate ratio point/centre: formula 0.99696
first-order flux factor, lobe 1: 3.0000, lobe 3: 3.0000
flux modulation of one cell, 3*eps*sin(tilt): 0.1147
traced atoms, ring 50-70 mm: modulation 0.337
flux formula, same ring: modulation 0.333
traced atoms, fraction in ring 0.02122
flux formula, fraction in ring 0.02120
PERIOD mean rate/frequency 1.6616 nm = 16.616 angstrom
period from crossings of grown profile 1.6616 nm
centre rate/frequency 1.6667 nm
period in layers 5.934
composition minimum 0.2601, maximum 0.3432
depth-averaged composition 0.300000
amplitude of fundamental: direct 0.04151
amplitude of fundamental: formula 0.04173
relative error of formula at 20 mm: -0.00514
relative error of formula at 10 mm: -0.00129
unlike cells, radius 60 mm: period 1.9140 nm
cells at one place: composition half-swing 0.000178
cells at one place: relative rate half-swing 0.1144
opposite pairs of cells: period 0.8308 nm
layer averaging factor at 10 rpm 0.9539
layer-sampled amplitude at 10 rpm 0.03960
at 50 rpm: rate/frequency 0.3323 nm
at 50 rpm: apparent (aliased) period 1.779 nm
at 50 rpm: layer-sampled amplitude 0.00744
one turn per layer at 59.34 rpm
layer composition spread there 3.2e-13
segregation, carried fraction 0.5: factor 0.574
segregation, carried fraction 0.8: factor 0.216
front roughness 0.2 nm: factor 0.751
diffusivity 1e-20 cm2/s for 3600 s: factor 0.954
axis offset 1 mm: amplitude at wafer centre 0.00209
gas 1e-05 Torr, 300 K, collision diameter 0.5 nm
free path 3.96 m, scattered fraction 0.073
cell 1200 K, atomic mass 70 u
mean flight time 0.498 ms, wafer turns 0.0299 deg
success
```
